# Net selective thickness per supercycle with a nongrowth delay and etch-back

## Growth, delay and etch-back in a supercycle

### Form of the answer

A film is to grow on one part of a surface, the growth surface, and not on the rest, the nongrowth surface. Each deposition cycle adds a thickness $g$ wherever growth is under way. The nongrowth surface stays bare for a delay of $m$ cycles and then grows as well. A supercycle consists of $n$ deposition cycles followed by a blanket etch that clears the nongrowth surface. Let $\Delta$ be the net thickness gained by the growth surface in one supercycle.

The etch rate and the etch time enter only through their product, the etch depth, and the requirement of clearing fixes this depth. The remaining inputs are $g$, $n$ and $m$. Nothing physical changes if several cycles are grouped and counted as one: $g$ is then multiplied by the group size, while $n$ and $m$ are divided by it. The answer can therefore depend only on the lengths $gn$ and $gm$, and since it is itself a length,

$$\Delta = g\,m\,f\!\left(\frac{n}{m}\right). \tag{1}$$

A symmetry fixes the function $f$. Let $h_G$ and $h_N$ be the film thicknesses on the growth and nongrowth surfaces, both counted from the start of the supercycle. If growth and etch rates are equal on the two surfaces, then while both are growing, or both are losing film, $h_G$ and $h_N$ change by the same amount. Their difference stays constant. It can increase only during the delay, when one surface grows and the other does not. That gives $n$ increments of size $g$ if $n\le m$, and $m$ increments if $n\ge m$. When the etch stops at the moment of clearing, $h_N=0$ and the difference equals $\Delta$. Hence $f(x)=x$ for $x\le 1$ and $f(x)=1$ for $x\ge 1$.

### Derivation for flat surfaces

The assumptions are as follows.

- Both surfaces are flat, and the points considered are far from pattern edges.
- The growth surface grows from the first cycle. The onset on the nongrowth surface is sharp and the same everywhere.
- The etch removes film equally fast on both surfaces and does not attack the substrate.
- Complete clearing restores the full delay of $m$ cycles; partial etching restores none of it.

After $n$ deposition cycles the thicknesses are

$$h_G = g n, \qquad h_N = g\max(0,\,n-m). \tag{2}$$

An etch of depth $E$ clears the nongrowth surface if $E\ge h_N$. The same depth is removed from the growth film, so

$$\Delta = g n - E \;\le\; g n - g\max(0,\,n-m). \tag{3}$$

For $n\le m$ the right side is $gn$. For $n\ge m$ it is $gn-gn+gm=gm$. Both cases are contained in

$$\Delta \le g\min(n,m) \le g\,m. \tag{4}$$

The first inequality becomes an equality when the etch stops at the moment of clearing. Any etching beyond that point lowers $\Delta$, because the growth film still has material to lose and the nongrowth surface has none.

For $n\le m$ there is no film to clear. Reaching $\Delta=gm$ at $n=m$ therefore needs a separate assumption: that some treatment restores the delay without removing thickness from the growth film.

The limit applies to each supercycle and not to the total. If the full delay returns every time, $S$ supercycles give up to $Sgm$, which has no upper bound.

### Interleaving deposition and etching

One may ask whether a different order of steps, with etching inserted between deposition cycles, can beat the limit. Consider the interval between two successive restorations. It contains $d$ deposition cycles in any arrangement, and a total depth $E$ is etched from the growth film.

At every moment the growth film is at least as thick as the nongrowth film, so whenever the nongrowth surface loses material, the growth surface loses at least as much. The nongrowth surface receives $g\max(0,d-m)$ in the interval and ends clean. Therefore

$$E \ge g\max(0,\,d-m), \qquad g d - E \le g\min(d,m) \le g m. \tag{5}$$

The bound holds for every order of the steps, although the order does affect whether the nongrowth surface ends clean. This was tested by enumerating all sequences of 13 steps, each step being either one deposition cycle or the removal of one growth increment, with a delay of 3 cycles. The largest net gain at a restoration was 3 increments.

### What equal rates contribute

Now let the growth per cycle be $g_G$ and $g_N$ on the two surfaces, and the etch rates $e_G$ and $e_N$. For $n\ge m$ the nongrowth film has thickness $g_N(n-m)$ and is cleared in the time $g_N(n-m)/e_N$. In that time the growth film loses the thickness $e_G\,g_N(n-m)/e_N$, so

$$\Delta = g_G n - \frac{e_G}{e_N}\,g_N(n-m). \tag{6}$$

Write $g_Gn=g_Gm+g_G(n-m)$ and take out the factor $g_G$:

$$\Delta = g_G\left[m+(1-r)(n-m)\right], \qquad r=\frac{g_N\,e_G}{g_G\,e_N}. \tag{7}$$

Equation (7) holds as long as the growth film survives the etch, that is, while the bracket is positive. Three cases follow.

- For $r=1$ the dependence on $n$ disappears and $\Delta=g_Gm$. The two growth rates and the two etch rates need not be equal separately; the combined ratio must be one.
- For $r>1$ each cycle beyond $m$ lowers the net thickness. The limit $g_Gm$ still holds and is reached at $n=m$.
- For $r<1$ each cycle beyond $m$ adds net thickness, and the limit fails. The process is then selective through its rates as well as through its delay.

### Worked example

The numbers are set in the range of thermal atomic layer deposition and thermal atomic layer etching of Ga$_2$O$_3$: $g=0.06$ nm per deposition cycle and $\varepsilon=0.08$ nm per etch cycle, both rough typical values. The delay $m=30$ cycles is a chosen value. Each supercycle has $n=45$ deposition cycles, and the target is 10 nm.

Before the etch, equation (2) gives

$$h_G = 0.06\times45 = 2.70\ \text{nm}, \qquad h_N = 0.06\times15 = 0.90\ \text{nm}. \tag{8}$$

With exact clearing, $\Delta=2.70-0.90=1.80$ nm, which equals $gm=0.06\times30$ nm.

Etching also proceeds in cycles, and their number $q$ must be whole:

$$q=\left\lceil\frac{g(n-m)}{\varepsilon}\right\rceil, \qquad \Delta = g n - q\,\varepsilon. \tag{9}$$

Rounding up adds less than one cycle, so $q\varepsilon<g(n-m)+\varepsilon$ and therefore $\Delta>gm-\varepsilon$. The loss below the limit is smaller than one etch step, and it vanishes if $n$ is chosen so that $g(n-m)$ is a whole multiple of $\varepsilon$. Here $0.90/0.08=11.25$, so $q=12$, the etched depth is 0.96 nm, and

$$\Delta = 2.70-0.96 = 1.74\ \text{nm}. \tag{10}$$

Since $10/1.74$ lies between 5 and 6, six supercycles are needed. They give 10.44 nm and use 270 deposition cycles and 72 etch cycles.

The choice of $n$ can be judged with $m$ and $g$ held fixed and exact clearing. For $n=15$ the net gain is 0.90 nm, half the limit. For $n=30$, 45, 60 and 90 it is 1.80 nm each time, while the depth to be etched rises from 0 through 0.90 and 1.80 to 3.60 nm. Cycles beyond the delay are spent on film that is removed again.

A rate mismatch changes this. If the growth film etches 10 % faster than the nongrowth film, $r=1.1$, and equation (7) gives $0.06\,(30-0.1\times15)=1.71$ nm with exact clearing. If it etches 10 % slower, the result is $0.06\,(30+0.1\times15)=1.89$ nm, above $gm$. Relative to 1.80 nm, either change is 5 %.

### Onsets that differ from site to site

Growth on an inhibited surface usually starts at scattered places and at different times. As a simple model, let each nongrowth site stay bare for its own number of cycles $K$ and then grow by $g$ per cycle, independently of its neighbours. Its film is $g\max(0,n-K)$. Complete clearing must remove the tallest film, which stands where $K$ has its smallest value $K_{\min}$. Repeating the step from (3) to (4) with $K_{\min}$ in place of $m$ gives, for exact clearing,

$$\Delta = g\min(n,K_{\min}). \tag{11}$$

A delay is often read from a plot of mean thickness against cycle number, by extending the straight part back to zero. Once all sites are growing, the mean thickness is the average of $g(n-K)$, or

$$\langle h_N\rangle = g\,(n-\langle K\rangle), \tag{12}$$

so the extrapolated delay is the mean $\langle K\rangle$. This relies on the sites growing as independent columns. If early islands spread sideways over neighbouring sites that are still bare, the mean film is thicker, and a line of slope $g$ drawn through it reaches zero at a delay shorter than $\langle K\rangle$, while the tallest film is unchanged. The delay read in this way stays at or above $K_{\min}$ and moves toward it as $n$ grows. This supposes that the sites fill the surface; if nuclei are sparse and the area between them is covered only by sideways growth, the apparent delay can exceed the mean onset of the nuclei. Because $K_{\min}\le\langle K\rangle$, the statement $\Delta\le g\langle K\rangle$ remains true, but the limit may be far out of reach. Including more sites cannot raise the minimum, so in this model a larger nongrowth area never permits a larger $\Delta$. If some sites start at once, $K_{\min}=0$ and nothing is gained, however long the mean delay.

Take onsets spread evenly over the whole numbers from 20 to 40. The extrapolated delay is 30 cycles, as before, and after 45 cycles the mean nongrowth film is again 0.90 nm. The tallest film, however, is $0.06\times25=1.50$ nm. Complete clearing leaves

$$\Delta = 2.70-1.50 = 1.20\ \text{nm}, \tag{13}$$

one third less than the sharp-onset value. If the mean thickness of 0.90 nm is etched instead, the growth surface keeps 1.80 nm, but islands up to 0.60 nm high remain. They stand at the sites with $K<30$, which are 10 of the 21 onset values, or 48 % of the sites. The condition that clearing be complete is then not met, and the restored delay cannot be assumed there.

### A delay on the growth surface, and a delay that fades

Suppose the bare growth surface has a short delay of its own, $b<m$ cycles. In the first supercycle its film is $g(n-b)$ instead of $gn$. If this film survives the first etch, later supercycles start on existing film and have no such delay. The loss $gb$ is therefore paid once. For $b=2$ it is 0.12 nm out of the total of 10.44 nm. For $b\ge m$ the first supercycle yields no selective film, and the scheme cannot start. With whole etch cycles it can fail slightly earlier: in the example, $b=29$ leaves $0.06\times16=0.96$ nm before the etch, and the 12 etch cycles remove all of it.

A more serious departure is incomplete recovery of the delay. Let each restoration return a fraction $\rho<1$ of the previous delay, so that the $j$-th supercycle has the delay $m\rho^{\,j-1}$, treated as a continuous quantity. With $n\ge m$ and exact clearing, the total after $S$ supercycles is

$$T_S = g m\left(1+\rho+\dots+\rho^{S-1}\right). \tag{14}$$

Multiplying by $\rho$ and subtracting cancels all terms but the first and the last, $T_S-\rho T_S=gm(1-\rho^S)$, so

$$T_S = g m\,\frac{1-\rho^{S}}{1-\rho} \;\xrightarrow[S\to\infty]{}\; \frac{g m}{1-\rho}. \tag{15}$$

The total now has an upper bound. For $\rho=0.95$ six supercycles give 9.54 nm, compared with 10.80 nm without fading, and the 10 nm target is missed. With exact clearing, the limit for endless supercycles is $1.80/0.05=36$ nm. With whole etch cycles of 0.08 nm the total stays below this and eventually falls: once the delay has faded away, 34 etch cycles remove 2.72 nm in each supercycle, more than the 2.70 nm deposited.

### Sideways spread at a pattern edge

Near the edge of the growth surface the film also grows sideways over the nongrowth surface, without delay, because it grows on itself. Let the growth surface occupy $x\le0$ at height $z=0$, and let growth and etching be isotropic. Set $R=gn$ and $s=g(n-m)$ with $n\ge m$, and let $E\ge s$ be the etch depth.

After deposition, the film from the edge is bounded by the quarter circle $x^2+z^2=R^2$. The nongrowth film covers everything up to $z=s$. The two boundaries meet in a corner at

$$x_c=\sqrt{R^2-s^2}, \qquad z=s. \tag{16}$$

The etch removes every point that lies within a distance $E$ of the open surface. Consider a point $(x,0)$ with $0<x<x_c$. The part of the circle below $z=s$ is buried. On the exposed part, the distance to the point increases with the angle above the horizontal, so it is smallest at the corner. On the flat film, which begins at $x_c$, the distance is also smallest at the corner. The point therefore survives if

$$(x_c-x)^2+s^2>E^2. \tag{17}$$

Points on the substrate beyond $x_c$ have the open surface at a distance $s\le E$ above them and are cleared. Solving (17) for the largest surviving $x$ gives the sideways advance in the first supercycle:

$$a=\sqrt{R^2-s^2}-\sqrt{E^2-s^2}. \tag{18}$$

To compare this with the vertical gain $R-E$, multiply and divide by the sum of the two roots:

$$a=\frac{R^2-E^2}{\sqrt{R^2-s^2}+\sqrt{E^2-s^2}}\;\ge\;\frac{R^2-E^2}{R+E}=R-E. \tag{19}$$

The inequality holds because each root is at most $R$ or $E$, respectively. The nongrowth film shields the foot of the edge from the etch. For exact clearing, $E=s$, equation (18) becomes $a=g\sqrt{n^2-(n-m)^2}=g\sqrt{m(2n-m)}$. This increases with $n$ although $\Delta$ does not, so extra cycles widen the film without thickening it.

In the example, with $E=0.96$ nm,

$$a=\sqrt{2.70^2-0.90^2}-\sqrt{0.96^2-0.90^2}=2.21\ \text{nm}, \tag{20}$$

compared with a vertical gain of 1.74 nm. Moving the fronts numerically on a grid of pitch 0.015 nm gives 2.23 nm. If the tip of the foot acts as the new edge each time, six supercycles give $6a=13.3$ nm. The grid calculation, which does not assume this, gives 13.4 nm, and doubling the pitch shifts that value by 0.09 nm. The film thus reaches farther sideways than its height of 10.44 nm. The excess of $a$ over the vertical gain lies in a thin wedge: the foot has thickness $t$ at $x=x_c-\sqrt{E^2-(s-t)^2}$, which is 1.89 nm for $t=0.2$ nm and 1.80 nm for $t=0.3$ nm. One atomic layer of Ga$_2$O$_3$ is about this thick, so the continuum picture does not describe the tip. If film thinner than 0.2 to 0.3 nm is taken not to survive the etch, the reach after six supercycles drops to between 11.6 and 11.2 nm, still above the height. The advance is also sensitive to over-etching: one more etch cycle, $E=1.04$ nm, lowers $a$ from 2.21 to 2.02 nm.

### The model beside a real process

Growth and etch steps below or near a tenth of a nanometre per cycle are usual for thermal processes on oxides such as Ga$_2$O$_3$. Delays of tens of cycles are a reasonable order for an inhibited surface, but they depend strongly on the precursor, the temperature and the inhibitor, and the 30 cycles used here are not a measured property of Ga$_2$O$_3$. The result is sensitive to the assumption of a sharp onset: the chosen spread of 20 to 40 cycles lowers the net thickness from 1.80 to 1.20 nm per supercycle. For narrow features the sideways spread, 11 to 13 nm in this model depending on whether a foot thinner than one atomic layer survives, may matter more than the thickness, unless walls confine the film. Where rates are equal and the delay recovers fully, $n$ should exceed the earliest onset by no more than the restoring etch requires, apart from a few cycles that make the film to be cleared a whole number of etch steps: in the sharp-onset example $n=31$ with one etch cycle keeps 1.78 nm, and $n=34$ with three keeps 1.80 nm. The main computed values are collected in the numerical output below.

## Table of computed values

```
INPUTS (rough Ga2O3 rates, chosen delay)
growth per cycle g = 0.06 nm
nongrowth delay m = 30 cycles
deposition cycles per supercycle n = 45
etch per etch cycle = 0.08 nm
target thickness = 10.0 nm
ONE SUPERCYCLE
growth film before etch = 2.70 nm
nongrowth film before etch = 0.90 nm
net, exact clearing = 1.80 nm
whole etch cycles needed = 12
depth etched by them = 0.96 nm
net, whole etch cycles = 1.74 nm
EFFECT OF n (exact clearing)
n = 15: net 0.90 nm, etched 0.00 nm
n = 30: net 1.80 nm, etched 0.00 nm
n = 45: net 1.80 nm, etched 0.90 nm
n = 60: net 1.80 nm, etched 1.80 nm
n = 90: net 1.80 nm, etched 3.60 nm
REACHING THE TARGET
supercycles S = 6
total thickness = 10.44 nm
total deposition cycles = 270, etch cycles = 72
SCHEDULE ENUMERATION
delay 3 cycles: largest net = 3 growth steps
NEGLECTED EFFECTS
growth film etches 10 % faster: net = 1.71 nm
growth film etches 10 % slower: net = 1.89 nm
onsets spread from 20 to 40 cycles:
  extrapolated delay = 30.0 cycles
  mean nongrowth film = 0.90 nm
  tallest nongrowth film = 1.50 nm
  net after complete clearing = 1.20 nm
  if only the mean is etched: islands up to 0.60 nm
  fraction of sites still covered = 48 %
bare growth surface delay 2 cycles: total loss = 0.12 nm
delay kept per restoration rho = 0.95
  total after S, exact clearing = 9.54 nm
  same without fading = 10.80 nm
  limit for endless supercycles = 36.0 nm
PATTERN EDGE
sideways advance per supercycle, formula = 2.21 nm
sideways advance, first supercycle, grid = 2.23 nm
sideways reach after S, formula = 13.3 nm
sideways reach after S, grid = 13.4 nm
grid pitches = 0.015 and 0.030 nm
shift of reach between pitches = 0.09 nm
```
